# Energy convergence thresholds and the two-fifths retraction of a silicide edge: test program

```python
"""Retraction of a film edge by surface diffusion with a fixed contact angle.

Result under test: with edge speed U = B/ell^3, the late edge position is
    x0 = [(5/2) B (a/h0)^(3/2) t]^(2/5),
where h0 is film thickness, B the surface-diffusion coefficient (length^4/time)
and a the area of the universal travelling ridge at ell = 1.
Small-slope correction: x0 = ell^2 - (5/3) ell + constant in scaled units.
Scaled units: height h0, distance h0/m, time (h0/m)^4/B, m = tan(contact angle).
The partial differential equation is integrated without using these formulas.
Past pinch-off the height equation is continued only as a mathematical test.
"""
import numpy as np
import mpmath as mp
import scipy.sparse as sp
from scipy import constants
from scipy.integrate import quad, simpson, solve_bvp
from scipy.linalg import solve_banded
from scipy.special import gamma


def integrate_edge(slope, stretch, ratio, final_length):
    """Finite volumes in the edge frame; slope=0 is the small-slope limit."""
    n = int(round(np.arcsinh(800.0) / stretch))
    faces = 1.5 * np.sinh(stretch * np.arange(n + 1))
    dx = np.diff(faces)
    centres = 0.5 * (faces[1:] + faces[:-1])
    dc = np.diff(centres)
    grad = sp.diags([-1 / dc, 1 / dc], [0, 1], shape=(n - 1, n)).tocsr()
    div = sp.diags([1 / dx[:-1], -1 / dx[1:]], [0, -1],
                   shape=(n, n - 1)).tocsr()
    weight = (faces[1:-1] - centres[:-1]) / dc
    to_face = sp.diags([1 - weight, weight], [0, 1], shape=(n - 1, n)).tocsr()
    advect = (div @ to_face).tocsr()
    grad_div = (grad @ div).tocsr()
    identity = sp.identity(n, format="csr")
    # Smooth initial edge: zero height, unit slope, flat film far away.
    primitive = np.exp(-1.5 * faces) * (8 / 9 + faces / 3)
    h = 1 + np.diff(primitive) / dx
    h_old = h.copy()
    x = x_old = time = speed = 0.0
    dt = 1e-3
    edge_g = 1 / np.sqrt(1 + slope**2)
    # Cell average of a quadratic with zero height and unit slope at the edge.
    c1 = -dx[0] / (6 * dc[0])
    c0 = 1 - c1
    records = []
    for step in range(2000):
        if step == 0:
            lead, hist, hist_x = 1.0, h.copy(), x
        else:
            lead = (1 + 2 * ratio) / (1 + ratio)
            back = ratio**2 / (1 + ratio)
            hist = (1 + ratio) * h - back * h_old
            hist_x = (1 + ratio) * x - back * x_old
        new = h.copy()
        converged = False
        for _ in range(15):
            p = grad @ new
            metric = 1 + slope**2 * p**2
            curvature = div @ (p / np.sqrt(metric))
            curvature[0] -= edge_g / dx[0]
            dk = grad @ curvature
            flux = dk / np.sqrt(metric)
            adv = advect @ new
            adv[-1] += 1 / dx[-1]
            residual = lead * new - hist - dt * (speed * adv - div @ flux)
            inner = (sp.diags(metric**-0.5) @ grad_div
                     @ sp.diags(metric**-1.5)
                     + sp.diags(-slope**2 * p * metric**-1.5 * dk))
            jac = lead * identity - dt * speed * advect + dt * (div @ inner @ grad)
            band = np.zeros((5, n))
            for k in range(-2, 3):
                diagonal = jac.diagonal(k)
                if k >= 0:
                    band[2 - k, k:] = diagonal
                else:
                    band[2 - k, :n + k] = diagonal
            z = solve_banded((2, 2), band, np.column_stack((-residual, -dt * adv)))
            miss = c0 * new[0] + c1 * new[1] - dx[0] / 3
            top = c0 * z[0, 0] + c1 * z[1, 0] + miss
            change_u = top / (c0 * z[0, 1] + c1 * z[1, 1])
            change_h = z[:, 0] - z[:, 1] * change_u
            new = new + change_h
            speed += change_u
            if np.max(np.abs(change_h)) < 1e-7 * (1 + np.max(np.abs(new))):
                converged = True
                break
        assert converged, "Newton iteration did not converge"
        x_new = (hist_x + dt * speed) / lead
        h_old, h, x_old, x = h, new, x, x_new
        time += dt
        crest = int(np.argmax(h))
        if time > 100:
            records.append((time, x, speed, h[crest], np.min(h[crest:])))
        if time > 1000 and speed < final_length**-3:
            break
        dt *= ratio
    else:
        raise AssertionError("final ridge length was not reached")
    t, edge, u, crest_h, valley = np.array(records).T
    assert np.all(u > 0) and np.all(edge > 0)
    return dict(t=t, x=edge, ell=u**(-1 / 3), crest=crest_h, valley=valley,
                p=np.gradient(np.log(edge), np.log(t)))


def pinch_values(run):
    k = int(np.argmax(run["valley"] < 0))
    assert k > 0
    v = run["valley"]
    f = v[k - 1] / (v[k - 1] - v[k])
    return {name: a[k - 1] + f * (a[k] - a[k - 1]) for name, a in run.items()}


def travelling_ridge(angle):
    """Solve y_s=sin(theta), theta_s=kappa, kappa_s=y, decaying at infinity."""
    s = np.linspace(0, 25, 501)
    phase = np.sqrt(3) * s / 2
    f = 2 / np.sqrt(3) * np.exp(-s / 2) * np.sin(phase)
    fp = np.exp(-s / 2) * (np.cos(phase) - np.sin(phase) / np.sqrt(3))
    result = solve_bvp(
        lambda q, v: np.vstack((np.sin(v[1]), v[2], v[0])),
        lambda left, right: np.array([left[0], left[1] - angle, right.sum()]),
        s, angle * np.vstack((f, fp, -f - fp)), tol=1e-7, max_nodes=20000)
    assert result.success
    s = np.linspace(0, 25, 5001)
    y, theta, kappa = result.sol(s)
    top = int(np.argmax(y))
    return (simpson(y * np.cos(theta), x=s), y[top], -kappa[top], -kappa[0])


def late_fit(run, name, powers):
    use = run["ell"] > 12
    ell = run["ell"][use]
    matrix = np.column_stack([ell**power for power in powers])
    return np.linalg.lstsq(matrix, run[name][use], rcond=None)[0]


def early_extrapolation(run, pinch):
    use = (run["ell"] > 5) & (run["t"] <= pinch["t"])
    return np.polyfit(1 / run["ell"][use], run["p"][use], 2)[-1]


angle_deg = 45.0
angle = np.deg2rad(angle_deg)
small = integrate_edge(0.0, 0.015, 1.04, 40.0)
full = integrate_edge(np.tan(angle), 0.015, 1.04, 40.0)
coarse = integrate_edge(np.tan(angle), 0.030, 1.08, 25.0)
small_pin, full_pin, coarse_pin = map(pinch_values, (small, full, coarse))
area, crest_y, crest_k, contact_k = travelling_ridge(angle)
tiny = np.deg2rad(1.0)
tiny_ratio = travelling_ridge(tiny)[0] / np.tan(tiny)
assert abs(tiny_ratio - 1) < 0.002

# Ridge area and first correction, measured from the evolution equation.
small_x = late_fit(small, "x", (2, 1, 0))
full_x = late_fit(full, "x", (2, 1, 0))
assert abs(small_x[0] - 1) < 0.005
assert abs(small_x[1] + 5 / 3) < 0.10
assert abs(full_x[0] / area - 1) < 0.007
full_crest = late_fit(full, "crest", (1, 0, -1))
assert abs(full_crest[0] / crest_y - 1) < 0.02

# Valley law at small slope, with the correction from its Laplace transform.
eta_v = 8 * np.pi / (3 * np.sqrt(3))
valley_slope = -np.exp(-eta_v / 2)


def correction_transform(p):
    q = p * p + p + 1
    return (p / 6 - (p + 2) / (2 * q * q)) / (p**4 - p)


valley_offset = float(mp.invertlaplace(correction_transform, eta_v, method="talbot"))
small_valley = late_fit(small, "valley", (1, 0, -1))
assert abs(small_valley[0] / valley_slope - 1) < 0.02
assert abs(small_valley[1] - valley_offset) < 0.15
pinch_estimate = -valley_offset / valley_slope
assert abs(pinch_estimate / small_pin["ell"] - 1) < 0.20

# Exponent before pinch-off and on the formal late continuation.
small_limit = early_extrapolation(small, small_pin)
full_limit = early_extrapolation(full, full_pin)
assert abs(small_limit - 0.4) < 0.02
assert abs(full_limit - 0.4) < 0.02
assert abs(small["p"][-2] - 0.4) < 0.012
assert abs(full["p"][-2] - 0.4) < 0.012
assert abs(small["ell"][-2] * (small["p"][-2] - 0.4) - 0.25) < 0.06
grid_t = coarse_pin["t"] / full_pin["t"] - 1
grid_x = coarse_pin["x"] / full_pin["x"] - 1
assert abs(grid_t) < 0.05 and abs(grid_x) < 0.03

# Rough parameters for an epitaxial cobalt disilicide film on silicon.
h0_nm, temperature = 10.0, 1100.0
surface_energy, diffusivity_cm2, volume_nm3 = 1.5, 1e-8, 0.0385
kt = constants.k * temperature
volume = volume_nm3 * 1e-27
b_nm4 = diffusivity_cm2 * 1e-4 * surface_energy * volume**(4 / 3) / kt * 1e36
unit_time = h0_nm**4 / b_nm4
pinch_s = full_pin["t"] * unit_time

# Neglected effects, using the example's own scales.
groove_integral = quad(lambda u: -np.expm1(-u**4) / u**2, 0, np.inf)[0]
assert abs(groove_integral - gamma(0.75)) < 1e-7
gb_energy_ratio = 0.4
groove_slope = np.tan(np.arcsin(gb_energy_ratio / 2))
groove_factor = 2 * groove_integral / np.pi
groove_s = unit_time / (groove_factor * groove_slope)**4
radius_area = np.sqrt(full_pin["x"] / np.pi)
radius_crest = full_pin["ell"] / crest_k
breakup_area_s = 4 * radius_area**4 * unit_time
breakup_crest_s = 4 * radius_crest**4 * unit_time
anisotropy = 0.02
stiffness_change = (4**2 - 1) * anisotropy
strain, modulus = 0.002, 2e11
capillary_density = surface_energy / (radius_crest * h0_nm * 1e-9)
elastic_ratio = modulus * strain**2 / capillary_density
kelvin_start = surface_energy * volume / (kt * h0_nm * 1e-9)
kelvin_pinch = kelvin_start * contact_k / full_pin["ell"]
activation_ev = 2.0
activation = activation_ev * constants.e / constants.k
rate_10k = np.exp(activation * (1 / temperature - 1 / (temperature + 10)))

print(f"Ridge area / tan(angle) at 1 deg: {tiny_ratio:.5f}")
print(f"Ridge area a at {angle_deg:.0f} deg: {area:.4f}")
print(f"Area from full evolution: {full_x[0]:.4f}")
print(f"Ridge crest / ell, ridge equation: {crest_y:.4f}")
print(f"Ridge crest / ell, evolution: {full_crest[0]:.4f}")
print(f"Small-slope area from evolution: {small_x[0]:.4f}")
print(f"Small-slope correction, theory: {-5/3:.4f}")
print(f"Small-slope correction, evolution: {small_x[1]:.4f}")
print(f"Full-curvature correction, evolution: {full_x[1]:.4f}")
print(f"Valley slope, theory: {valley_slope:.5f}")
print(f"Valley slope, evolution: {small_valley[0]:.5f}")
print(f"Valley offset, theory: {valley_offset:.4f}")
print(f"Valley offset, evolution: {small_valley[1]:.4f}")
print(f"Small-slope pinch ell, estimate: {pinch_estimate:.2f}")
print(f"Small-slope pinch ell, evolution: {small_pin['ell']:.2f}")
print(f"Small-slope exponent at pinch-off: {small_pin['p']:.4f}")
print(f"Small-slope pre-pinch extrapolation: {small_limit:.4f}")
print(f"Full pre-pinch extrapolation: {full_limit:.4f}")
print(f"Small-slope late formal exponent: {small['p'][-2]:.4f}")
print(f"Full late formal exponent: {full['p'][-2]:.4f}")
print(f"Late formal ell/h0, full: {full['ell'][-2]:.2f}")
print(f"Coarse-grid change in pinch time: {100*grid_t:.2f} %")
print(f"Coarse-grid change in pinch distance: {100*grid_x:.2f} %")
print(f"Film thickness: {h0_nm:.1f} nm; temperature: {temperature:.0f} K")
print(f"Surface energy: {surface_energy:.2f} J/m2")
print(f"Surface diffusivity: {diffusivity_cm2:.1e} cm2/s")
print(f"Formula volume: {volume_nm3:.4f} nm3")
print(f"Coefficient B: {b_nm4:.4e} nm4/s")
print(f"Time unit h0^4/B: {unit_time:.5f} s")
for fraction in (0.01, 0.1, 1.0):
    t_row = fraction * full_pin["t"]
    x_row = np.interp(np.log(t_row), np.log(full["t"]), full["x"])
    p_row = np.interp(np.log(t_row), np.log(full["t"]), full["p"])
    law_row = (2.5 * area**1.5 * t_row)**0.4
    print(f"t={t_row*unit_time:.1f} s: x={x_row*h0_nm:.1f} nm, "
          f"law={law_row*h0_nm:.1f} nm, exponent={p_row:.4f}")
print(f"Pinch-off time: {pinch_s:.1f} s = {pinch_s/3600:.3f} h")
print(f"Pinch-off retraction: {full_pin['x']*h0_nm:.1f} nm")
print(f"Pinch-off ell: {full_pin['ell']*h0_nm:.1f} nm")
print(f"Pinch-off ridge height: {full_pin['crest']*h0_nm:.1f} nm")
print(f"Grain-boundary / surface energy: {gb_energy_ratio:.2f}")
print(f"Groove-through time, isolated grain boundary: {groove_s:.1f} s")
print(f"Ridge break-up time, area radius: {breakup_area_s:.1f} s")
print(f"Ridge break-up time, crest radius: {breakup_crest_s:.1f} s")
print(f"Fourfold energy anisotropy: {100*anisotropy:.1f} %")
print(f"Resulting stiffness change: {100*stiffness_change:.1f} %")
print(f"Strain: {100*strain:.2f} %; modulus: {modulus/1e9:.0f} GPa")
print(f"Elastic / capillary energy density: {elastic_ratio:.3f}")
print(f"Gibbs-Thomson exponent at curvature 1/h0: {kelvin_start:.3f}")
print(f"Gibbs-Thomson exponent at pinch-off: {kelvin_pinch:.4f}")
print(f"Activation energy for estimate: {activation_ev:.1f} eV")
print(f"Diffusivity factor for +10 K: {rate_10k:.3f}")
print("verified")
```

Printed output:

```
Ridge area / tan(angle) at 1 deg: 0.99987
Ridge area a at 45 deg: 0.7432
Area from full evolution: 0.7434
Ridge crest / ell, ridge equation: 0.4172
Ridge crest / ell, evolution: 0.4172
Small-slope area from evolution: 1.0000
Small-slope correction, theory: -1.6667
Small-slope correction, evolution: -1.6762
Full-curvature correction, evolution: -1.5422
Valley slope, theory: -0.08906
Valley slope, evolution: -0.08904
Valley offset, theory: 1.3045
Valley offset, evolution: 1.3002
Small-slope pinch ell, estimate: 14.65
Small-slope pinch ell, evolution: 14.25
Small-slope exponent at pinch-off: 0.4202
Small-slope pre-pinch extrapolation: 0.3988
Full pre-pinch extrapolation: 0.3992
Small-slope late formal exponent: 0.4066
Full late formal exponent: 0.4084
Late formal ell/h0, full: 39.83
Coarse-grid change in pinch time: -0.21 %
Coarse-grid change in pinch distance: -0.06 %
Film thickness: 10.0 nm; temperature: 1100 K
Surface energy: 1.50 J/m2
Surface diffusivity: 1.0e-08 cm2/s
Formula volume: 0.0385 nm3
Coefficient B: 1.2840e+06 nm4/s
Time unit h0^4/B: 0.00779 s
t=48.8 s: x=309.7 nm, law=398.6 nm, exponent=0.4575
t=487.8 s: x=861.6 nm, law=1001.3 nm, exponent=0.4333
t=4877.9 s: x=2296.7 nm, law=2515.2 nm, exponent=0.4196
Pinch-off time: 4877.9 s = 1.355 h
Pinch-off retraction: 2296.6 nm
Pinch-off ell: 186.6 nm
Pinch-off ridge height: 79.2 nm
Grain-boundary / surface energy: 0.40
Groove-through time, isolated grain boundary: 12.1 s
Ridge break-up time, area radius: 166.5 s
Ridge break-up time, crest radius: 123674.3 s
Fourfold energy anisotropy: 2.0 %
Resulting stiffness change: 30.0 %
Strain: 0.20 %; modulus: 200 GPa
Elastic / capillary energy density: 0.238
Gibbs-Thomson exponent at curvature 1/h0: 0.380
Gibbs-Thomson exponent at pinch-off: 0.0157
Activation energy for estimate: 2.0 eV
Diffusivity factor for +10 K: 1.209
verified
```
